# Oxygen displacement inferred from a dipole step in a gate stack: a program that tests the result

```python
"""Interface dipole made by displaced oxygen ions in a high-k gate stack.

Result under test: d = eps0 * eps_r * step / (2 e N)
  d      mean normal displacement of the ions (m)
  N      number of displaced ions per area (1/m^2), each of charge -2e
  eps_r  relative permittivity between old and new ion planes
  step   potential on gate side minus potential on silicon side (V)
The z axis runs from silicon to gate. Oxygen moves towards silicon and
leaves charge +2e at its old site. Poisson's equation in a full stack and
an explicit Coulomb lattice sum test the sheet formula independently.
"""
import numpy as np
from scipy.constants import e, epsilon_0, pi, N_A
from scipy.linalg import solve_banded

density_cm2 = 1.0e14
density = density_cm2 * 1.0e4
valence = 2.0
eps_layer = 6.0
step = 0.5
eps_sio2, eps_hfo2 = 3.9, 20.0       # rough typical values
thermal_spread = 0.1e-10             # rough rms displacement, m
breakdown_field = 5.0                # rough value for hafnia, MV/cm

sigma = valence * e * density
displacement = epsilon_0 * eps_layer * step / sigma
mean_field = sigma / (epsilon_0 * eps_layer)


def flat_band_bias(eps_cells, node_charge, spacing):
    """Gate bias giving zero field at the silicon end.

    Finite-volume Poisson equation with fixed potentials at both ends;
    node_charge holds the charge per area (C/m^2) at every node.
    """
    coupling = epsilon_0 * eps_cells / spacing
    bands = np.zeros((3, len(eps_cells) - 1))
    bands[1] = coupling[:-1] + coupling[1:]
    bands[0, 1:] = -coupling[1:-1]
    bands[2, :-1] = -coupling[1:-1]
    end_slopes = []
    for gate_bias in (0.0, 1.0):
        source = node_charge[1:-1].copy()
        source[-1] += coupling[-1] * gate_bias
        potential = solve_banded((1, 1), bands, source)
        end_slopes.append(potential[0] / spacing)
    return -end_slopes[0] / (end_slopes[1] - end_slopes[0])


# Full stack: SiO2, a layer of permittivity 6 holding both planes, HfO2.
cells_per_gap = 20
spacing = displacement / cells_per_gap
n_sio2, n_layer, n_hfo2 = 240, 60, 720
oxygen_node = n_sio2 + 20
vacated_node = oxygen_node + cells_per_gap
n_cells = n_sio2 + n_layer + n_hfo2
sheets = np.zeros(n_cells + 1)
sheets[oxygen_node] = -sigma
sheets[vacated_node] = sigma


def stack_permittivity(lower, upper):
    return np.concatenate([np.full(n_sio2, lower),
                           np.full(n_layer, eps_layer),
                           np.full(n_hfo2, upper)])


bias_stack = flat_band_bias(stack_permittivity(eps_sio2, eps_hfo2),
                            sheets, spacing)
bias_other = flat_band_bias(stack_permittivity(9.0, 2.0), sheets, spacing)
assert abs(bias_stack - step) < 1e-7
assert abs(bias_other - step) < 1e-7

# Symmetric thermal spread of the displaced ions inside the uniform layer.
offsets = np.arange(-12, 13)
weights = np.exp(-0.5 * (offsets * spacing / thermal_spread) ** 2)
weights /= weights.sum()
spread_charge = np.zeros(n_cells + 1)
spread_charge[vacated_node] += sigma
spread_charge[oxygen_node + offsets] -= sigma * weights
bias_spread = flat_band_bias(stack_permittivity(eps_sio2, eps_hfo2),
                             spread_charge, spacing)
assert abs(bias_spread - step) < 1e-7

# Sharp SiO2/HfO2 boundary halfway between the two charged planes.
boundary = oxygen_node + cells_per_gap // 2
eps_sharp = np.where(np.arange(n_cells) < boundary, eps_sio2, eps_hfo2)
bias_sharp = flat_band_bias(eps_sharp, sheets, spacing)
eps_series = 2.0 / (1.0 / eps_sio2 + 1.0 / eps_hfo2)
assert abs(bias_sharp - sigma * displacement
           / (epsilon_0 * eps_series)) < 1e-7

# Discrete ions on a square lattice in a uniform medium of permittivity 6.
lattice = 1.0 / np.sqrt(density)
radius_small, radius_large = 400, 800
index = np.arange(-radius_large, radius_large + 1)
ix, iy = np.meshgrid(index, index)
ring = ix**2 + iy**2
inside_large = ring <= radius_large**2
site_x = ix[inside_large] * lattice
site_y = iy[inside_large] * lattice
inside_small = ring[inside_large] <= radius_small**2
coulomb = valence * e / (4 * pi * epsilon_0 * eps_layer)


def lattice_potential(x, y, z):
    """Explicit Coulomb sum, extrapolated linearly in 1/patch radius."""
    rho2 = (site_x - x)**2 + (site_y - y)**2
    terms = (1 / np.sqrt(rho2 + (z - displacement / 2)**2)
             - 1 / np.sqrt(rho2 + (z + displacement / 2)**2))
    return coulomb * (2 * terms.sum() - terms[inside_small].sum())


far = 2.0e-9
lattice_step = lattice_potential(0, 0, far) - lattice_potential(0, 0, -far)
# Tolerance covers the residual lateral variation and patch-edge error.
assert abs(lattice_step - step) < 1e-4

near = 1.0e-9
ripple = (lattice_potential(0, 0, near)
          - lattice_potential(lattice / 2, lattice / 2, near))
wave = 2 * pi / lattice
half_phase = wave * displacement / 2
ripple_formula = (4 * step * np.exp(-wave * near)
                  * np.sinh(half_phase) / half_phase)
# Higher lateral harmonics contribute about one part in a thousand.
assert abs(ripple / ripple_formula - 1) < 5e-3

# The requested rounded answer.
assert abs(displacement * 1e10 - 0.83) < 0.005

# Sensitivity and comparison with the oxygen content of HfO2.
# The oxygen count per layer is a rough estimate from the bulk density;
# the true count, and so the fraction displaced, depends on orientation.
d_low = displacement * eps_sio2 / eps_layer
d_high = displacement * eps_hfo2 / eps_layer
charge_factor = 1.25
d_charge = displacement / charge_factor
mass_density = 10.0                  # rough typical value, g/cm^3
molar_mass = 210.5                   # g/mol
oxygen_volume_density = 2 * mass_density * N_A / molar_mass
oxygen_layer_density = oxygen_volume_density ** (2 / 3)
field_mv_cm = mean_field * 1e-8

print(f"Displaced ion density: {density_cm2:.1e} cm^-2")
print(f"Ion charge magnitude: {valence:.0f} e")
print(f"Elementary charge: {e:.4e} C")
print(f"Vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"Relative permittivity of layer: {eps_layer:.1f}")
print(f"Required potential step: {step:.3f} V")
print(f"Areal charge: {sigma * 100:.2f} uC/cm^2")
print(f"Areal charge in SI: {sigma:.4f} C/m^2")
print(f"Average field between planes: {field_mv_cm:.1f} MV/cm")
print(f"Displacement: {displacement * 1e10:.3f} angstrom")
print(f"Displacement: {displacement * 1e9:.4f} nm")
print(f"Step per 0.1 angstrom: {mean_field * 1e-11 * 1e3:.1f} mV")
print(f"Rough permittivity, SiO2: {eps_sio2:.1f}")
print(f"Rough permittivity, HfO2: {eps_hfo2:.1f}")
print(f"Flat-band shift, Poisson, full stack: {bias_stack:.5f} V")
print(f"Same, outer permittivities 9 and 2: {bias_other:.5f} V")
print(f"Rough thermal spread: {thermal_spread * 1e10:.2f} angstrom rms")
print(f"Flat-band shift with thermal spread: {bias_spread:.5f} V")
print(f"Series permittivity, half SiO2 half HfO2: {eps_series:.2f}")
print(f"Step with that sharp boundary, same d: {bias_sharp:.3f} V")
print(f"Lattice spacing of discrete ions: {lattice * 1e9:.2f} nm")
print(f"Step from explicit lattice sum: {lattice_step:.5f} V")
print(f"Lateral variation at 1 nm, lattice sum: {ripple * 1e3:.2f} mV")
print(f"Lateral variation, formula: {ripple_formula * 1e3:.2f} mV")
print(f"d if permittivity is that of SiO2: {d_low * 1e10:.2f} angstrom")
print(f"d if permittivity is that of HfO2: {d_high * 1e10:.2f} angstrom")
print(f"Raised ion charge: {valence * charge_factor:.2f} e")
print(f"d with raised ion charge: {d_charge * 1e10:.2f} angstrom")
print(f"Rough breakdown field of hafnia: {breakdown_field:.1f} MV/cm")
print(f"Average field / breakdown: {field_mv_cm / breakdown_field:.1f}")
print(f"Rough HfO2 mass density: {mass_density:.1f} g/cm^3")
print(f"Oxygen per HfO2 layer, rough: {oxygen_layer_density:.1e} cm^-2")
print(f"Fraction displaced: {100 * density_cm2 / oxygen_layer_density:.0f} %")
print("verified")
```

Running it gives:

```
Displaced ion density: 1.0e+14 cm^-2
Ion charge magnitude: 2 e
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
Relative permittivity of layer: 6.0
Required potential step: 0.500 V
Areal charge: 32.04 uC/cm^2
Areal charge in SI: 0.3204 C/m^2
Average field between planes: 60.3 MV/cm
Displacement: 0.829 angstrom
Displacement: 0.0829 nm
Step per 0.1 angstrom: 60.3 mV
Rough permittivity, SiO2: 3.9
Rough permittivity, HfO2: 20.0
Flat-band shift, Poisson, full stack: 0.50000 V
Same, outer permittivities 9 and 2: 0.50000 V
Rough thermal spread: 0.10 angstrom rms
Flat-band shift with thermal spread: 0.50000 V
Series permittivity, half SiO2 half HfO2: 6.53
Step with that sharp boundary, same d: 0.460 V
Lattice spacing of discrete ions: 1.00 nm
Step from explicit lattice sum: 0.50001 V
Lateral variation at 1 nm, lattice sum: 3.78 mV
Lateral variation, formula: 3.78 mV
d if permittivity is that of SiO2: 0.54 angstrom
d if permittivity is that of HfO2: 2.76 angstrom
Raised ion charge: 2.50 e
d with raised ion charge: 0.66 angstrom
Rough breakdown field of hafnia: 5.0 MV/cm
Average field / breakdown: 12.1
Rough HfO2 mass density: 10.0 g/cm^3
Oxygen per HfO2 layer, rough: 1.5e+15 cm^-2
Fraction displaced: 7 %
verified
```
